\section*{Bistability of perpendicular and current-pinned in-plane states}

\subsection*{Result}

A single-domain magnet with a perpendicular easy axis, anisotropy field $H_k$ and Gilbert damping $\alpha<1$ lies on a channel whose current exerts a damping-like spin-orbit torque of amplitude $H_{\rm DL}$. The spin polarisation lies in the film plane, transverse to the current. There is no applied field, and the Gilbert equation of motion contains no field-like torque. The in-plane state along the polarisation, called the pinned state, is then stable for $H_{\rm DL}>\alpha H_k/2$. The up and down states are tilted by the torque and remain stable until $H_{\rm DL}$ reaches $H_k/2$. In the window
\begin{equation}\label{eq:window}
\frac{\alpha H_k}{2}<H_{\rm DL}<\frac{H_k}{2}
\end{equation}
both kinds of state coexist at one and the same current. The ratio of the upper to the lower threshold is $1/\alpha$.

\subsection*{Premises and conventions}

SI units are used. The axes $x,y,z$ are right-handed, with unit vectors $\mathbf e_x,\mathbf e_y,\mathbf e_z$. The film normal is $z$, and the current flows parallel to the $x$ axis.

\begin{enumerate}
\item The magnet is a macrospin of thickness $d$. Its magnetisation is $M_s\mathbf m$, with constant $M_s$ and a unit vector $\mathbf m$ that is uniform in space.

\item The energy density is $-\tfrac12\mu_0M_sH_km_z^2$ with $H_k>0$. The field $H_k$ is the net anisotropy field, shape anisotropy included, and there is no anisotropy within the film plane. With no applied field, the effective field is $H_km_z\mathbf e_z$.

\item The channel carries a current density of magnitude $J$ and delivers to the magnet a spin current $\hbar\xi J/(2e)$ per unit area. Here $e$ is the elementary charge and $\xi>0$ the magnitude of the damping-like efficiency. The polarisation is defined as the direction towards which this spin current turns $\mathbf m$, and $\mathbf e_y$ is chosen along it. Reversing the current amounts to rotating the axes by $\pi$ about $z$.

\item The motion obeys the Gilbert equation with the damping-like torque as its sole current-induced term and with $0<\alpha<1$. There is no thermal noise, and $M_s$, $H_k$, $\alpha$ and $\xi$ do not depend on the current. The current is constant unless a change is stated.
\end{enumerate}

With $\gamma>0$ the magnitude of the gyromagnetic ratio, these premises give
\begin{equation}\label{eq:gilbert}
\frac{d\mathbf m}{dt}=-\gamma\mu_0H_km_z\,\mathbf m\times\mathbf e_z
-\gamma\mu_0H_{\rm DL}\,\mathbf m\times(\mathbf m\times\mathbf e_y)
+\alpha\,\mathbf m\times\frac{d\mathbf m}{dt}.
\end{equation}
The vector $-\mathbf m\times(\mathbf m\times\mathbf e_y)=\mathbf e_y-m_y\mathbf m$ is the part of $\mathbf e_y$ perpendicular to $\mathbf m$, so the sign agrees with premise 3. The rate $\gamma\mu_0H_{\rm DL}$ is the spin current divided by the angular momentum per unit area of the magnet, $M_sd/\gamma$. Hence
\begin{equation}\label{eq:hdl}
H_{\rm DL}=\frac{\hbar\,\xi J}{2e\mu_0M_sd}.
\end{equation}
The reduced drive and the reduced time are
\begin{equation}\label{eq:scales}
h=\frac{H_{\rm DL}}{H_k},\qquad \tau=\frac{t}{t_0},\qquad t_0=\frac{1}{\gamma\mu_0H_k},
\end{equation}
and a dot denotes $d/d\tau$. An equilibrium is called \emph{stable} if it is locally asymptotically stable: trajectories that start close enough to it stay close and tend to it.

\subsection*{Precise statement}

Let $h>0$. For $h\le\tfrac12$ define the angle $\theta_0$ and the number $w$ by
\begin{equation}\label{eq:theta0}
\theta_0=\tfrac12\arcsin 2h,\qquad w=\cos2\theta_0=\sqrt{1-4h^2}.
\end{equation}

\begin{enumerate}
\item[(a)] The directions $\pm\mathbf e_y$ are equilibria for every $h$. For $h<\tfrac12$ there are four more,
\begin{equation}\label{eq:states}
\mathbf m_{\uparrow,\downarrow}=\pm(-\sin\theta_0,\,0,\,\cos\theta_0),\qquad
\mathbf m_{S\pm}=\pm(-\cos\theta_0,\,0,\,\sin\theta_0).
\end{equation}
They merge in pairs at $h=\tfrac12$ and are absent for $h>\tfrac12$. There are no other equilibria.

\item[(b)] The pinned state $+\mathbf e_y$ is unstable for $h<\alpha/2$ and stable for $h>\alpha/2$. The state $-\mathbf e_y$ is unstable for every $h$.

\item[(c)] For $h<\tfrac12$ the tilted states $\mathbf m_\uparrow$ and $\mathbf m_\downarrow$ are stable, and $\mathbf m_{S\pm}$ are saddles.

\item[(d)] For $h>h_g$, where
\begin{equation}\label{eq:hg}
h_g=\tfrac12\left(\alpha+\sqrt{1+\alpha^2}\right),
\end{equation}
every trajectory other than the equilibrium $-\mathbf e_y$ tends to the pinned state.
\end{enumerate}

Parts (b) and (c) together give the window \eqref{eq:window}. Part (d) shows that the pinned state can be reached from the up state and from the down state.

\subsection*{Proof}

\paragraph{Step 1: reduced equation of motion.}
Divide Eq.~\eqref{eq:gilbert} by $\gamma\mu_0H_k$. The first two terms on the right are both cross products with $\mathbf m$ and can be collected into one torque $\mathbf T$:
\begin{equation}\label{eq:reduced}
\dot{\mathbf m}-\alpha\,\mathbf m\times\dot{\mathbf m}=\mathbf T,\qquad
\mathbf T=-\mathbf m\times\mathbf b(\mathbf m).
\end{equation}
Since $\mathbf m\times\mathbf e_y=(-m_z,0,m_x)$, the reduced field is
\begin{equation}\label{eq:b}
\mathbf b(\mathbf m)=m_z\mathbf e_z+h\,\mathbf m\times\mathbf e_y=(-hm_z,\;0,\;m_z+hm_x),
\end{equation}
a linear function of $\mathbf m$. Carrying out the cross product gives
\begin{equation}\label{eq:T}
\mathbf T=\bigl(-m_ym_z-hm_xm_y,\;\;m_xm_z+h(m_x^2+m_z^2),\;\;-hm_ym_z\bigr).
\end{equation}

To solve for $\dot{\mathbf m}$, take the cross product of $\mathbf m$ with Eq.~\eqref{eq:reduced}. Because $|\mathbf m|=1$ and $\mathbf m\cdot\dot{\mathbf m}=0$, one has $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, and therefore $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Inserting this into Eq.~\eqref{eq:reduced} yields
\begin{equation}\label{eq:explicit}
(1+\alpha^2)\,\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T.
\end{equation}
The right side is a polynomial in the components of $\mathbf m$ and is perpendicular to $\mathbf m$. It thus defines a smooth flow on the unit sphere, with one trajectory through each point.

\paragraph{Step 2: the equilibria.}
By Eq.~\eqref{eq:reduced}, $\dot{\mathbf m}=0$ implies $\mathbf T=0$, and by Eq.~\eqref{eq:explicit} the converse holds. The equilibria are therefore the directions at which $\mathbf b=\lambda\mathbf m$ for some number $\lambda$, and they do not depend on $\alpha$. The scalar product of this condition with $\mathbf m$ gives
\begin{equation}\label{eq:lambda}
\lambda=m_z^2,
\end{equation}
because $\mathbf m\times\mathbf e_y$ is perpendicular to $\mathbf m$. In components the condition reads
\begin{equation}\label{eq:components}
-hm_z=\lambda m_x,\qquad 0=\lambda m_y,\qquad m_z+hm_x=\lambda m_z.
\end{equation}
The middle equation leaves two cases.

If $\lambda=0$, Eq.~\eqref{eq:lambda} gives $m_z=0$, and the third equation gives $hm_x=0$. As $h>0$, this means $\mathbf m=\pm\mathbf e_y$. Both directions satisfy all three equations for every $h$: the anisotropy field vanishes in the film plane, and the damping-like torque vanishes along the polarisation axis.

If $\lambda\ne0$, then $m_y=0$, and one can write $\mathbf m=(\sin\theta,0,\cos\theta)$. The $x$ and $z$ components of Eq.~\eqref{eq:T} then vanish, and the $y$ component is $\sin\theta\cos\theta+h$. The equilibrium condition becomes
\begin{equation}\label{eq:balance}
\sin2\theta=-2h.
\end{equation}
In the $xz$ plane the anisotropy torque has magnitude $|\sin\theta\cos\theta|\le\tfrac12$, while the damping-like torque has the fixed magnitude $h$. No balance is possible for $h>\tfrac12$. For $0<h<\tfrac12$, Eq.~\eqref{eq:balance} has four solutions modulo $2\pi$. The solutions $\theta=-\theta_0$ and $\theta=\pi-\theta_0$ are $\mathbf m_\uparrow$ and $\mathbf m_\downarrow$. The solutions $\theta=\theta_0-\pi/2$ and $\theta=\theta_0+\pi/2$ are $\mathbf m_{S+}$ and $\mathbf m_{S-}$.

As $h\to0$ the first two tend to $\pm\mathbf e_z$, which identifies them as the up and down states. They tilt in the plane spanned by the normal and the current, perpendicular to the polarisation. At $h=\tfrac12$ one has $\theta_0=\pi/4$, so that $\mathbf m_\uparrow$ coincides with $\mathbf m_{S+}$ and $\mathbf m_\downarrow$ with $\mathbf m_{S-}$. This proves (a).

\paragraph{Step 3: linearisation about any equilibrium.}
Let $\mathbf m_0$ be an equilibrium; in this step $m_y$ and $m_z$ denote its components. Choose orthonormal tangent vectors $\mathbf e_1,\mathbf e_2$ with $\mathbf e_1\times\mathbf e_2=\mathbf m_0$, so that $\mathbf m_0\times\mathbf e_1=\mathbf e_2$ and $\mathbf m_0\times\mathbf e_2=-\mathbf e_1$. To first order a displacement on the sphere is $\delta\mathbf m=u\,\mathbf e_1+v\,\mathbf e_2$. Since $\mathbf b$ is linear and $\mathbf b(\mathbf m_0)=\lambda\mathbf m_0$, the torque to first order is
\begin{equation}\label{eq:dT}
\delta\mathbf T=-\delta\mathbf m\times\lambda\mathbf m_0-\mathbf m_0\times\mathbf b(\delta\mathbf m)
=\mathbf m_0\times\bigl[\lambda\,\delta\mathbf m-\mathbf b(\delta\mathbf m)\bigr].
\end{equation}
The part of the bracket along $\mathbf m_0$ drops out of the cross product. Its tangential part is described by the matrix $K_{ij}=\lambda\delta_{ij}-\mathbf e_i\cdot\mathbf b(\mathbf e_j)$.

Put $n_i=\mathbf e_i\cdot\mathbf e_z$, and use $\mathbf e_i\cdot(\mathbf e_j\times\mathbf e_y)=\mathbf e_y\cdot(\mathbf e_i\times\mathbf e_j)$. This triple product is $m_y$ for $(i,j)=(1,2)$, is $-m_y$ for $(2,1)$, and vanishes for $i=j$. With Eqs.~\eqref{eq:b} and \eqref{eq:lambda},
\begin{equation}\label{eq:K}
K=\begin{pmatrix} m_z^2-n_1^2 & -n_1n_2-hm_y\\ -n_1n_2+hm_y & m_z^2-n_2^2\end{pmatrix}.
\end{equation}
The unit length of $\mathbf e_z$ gives $n_1^2+n_2^2=1-m_z^2$. The choice of tangent vectors therefore drops out of the three combinations
\begin{equation}\label{eq:invariants}
\begin{aligned}
K_{11}+K_{22}&=3m_z^2-1,\\
K_{21}-K_{12}&=2hm_y,\\
\det K&=m_z^2(2m_z^2-1)+h^2m_y^2.
\end{aligned}
\end{equation}

To first order the left side of Eq.~\eqref{eq:reduced} is $(\dot u+\alpha\dot v)\mathbf e_1+(\dot v-\alpha\dot u)\mathbf e_2$. Equating it to Eq.~\eqref{eq:dT} gives
\begin{equation}\label{eq:linear}
\dot u+\alpha\dot v=-K_{21}u-K_{22}v,\qquad
\dot v-\alpha\dot u=K_{11}u+K_{12}v.
\end{equation}
A nonzero solution proportional to $\exp(s\tau)$ requires the determinant of this system to vanish:
\begin{equation}
(s+K_{21})(s-K_{12})+(\alpha s+K_{11})(\alpha s+K_{22})=0.
\end{equation}
Multiplying out and inserting Eq.~\eqref{eq:invariants} gives one characteristic equation for all the equilibria,
\begin{equation}\label{eq:char}
\begin{gathered}
(1+\alpha^2)s^2+Bs+C=0,\\
B=\alpha(3m_z^2-1)+2hm_y,\qquad C=m_z^2(2m_z^2-1)+h^2m_y^2.
\end{gathered}
\end{equation}

The two roots have the sum $-B/(1+\alpha^2)$ and the product $C/(1+\alpha^2)$. If $C<0$, they are real and of opposite sign. If $C>0$, they are either real with a common sign or complex conjugates, and in both cases their real parts have the sign of $-B$. Lyapunov's linearisation theorem applies because the flow is smooth: an equilibrium is stable if both roots have negative real parts, and unstable if one has a positive real part. An equilibrium is thus stable for $B>0$ and $C>0$, unstable for $B<0$ and $C>0$, and a saddle, which is also unstable, for $C<0$.

\paragraph{Step 4: the in-plane states.}
For $\mathbf m_0=\pm\mathbf e_y$, set $m_z=0$ and $m_y=\pm1$ in Eq.~\eqref{eq:char}:
\begin{equation}\label{eq:charp}
(1+\alpha^2)s^2+(\pm2h-\alpha)s+h^2=0.
\end{equation}
The constant term is positive, so the sign of the linear coefficient decides. For $-\mathbf e_y$ it is $-2h-\alpha<0$, and the state is unstable. For $+\mathbf e_y$ it is $2h-\alpha$, negative for $h<\alpha/2$ and positive for $h>\alpha/2$. This proves (b).

For the pinned state the discriminant is
\begin{equation}
(2h-\alpha)^2-4(1+\alpha^2)h^2=-\alpha\,(4h+4\alpha h^2-\alpha),
\end{equation}
which is negative whenever $h\ge\alpha/2$. In the stable range the roots are therefore $s=-\Gamma_p\pm i\Omega_p$, with
\begin{equation}\label{eq:ratesp}
\Gamma_p=\frac{2h-\alpha}{2(1+\alpha^2)},\qquad
\Omega_p=\frac{\sqrt{\alpha\,(4h+4\alpha h^2-\alpha)}}{2(1+\alpha^2)}.
\end{equation}
Small deviations spiral into the pinned state. At $h=\alpha/2$ the decay rate passes through zero while $\Omega_p=\alpha/(2\sqrt{1+\alpha^2})$ stays finite. Just below the lower threshold the pinned state still exists, but small oscillations about it grow.

\paragraph{Step 5: the tilted states.}
For $\mathbf m_\uparrow$ and $\mathbf m_\downarrow$ one has $m_y=0$ and $m_z^2=\cos^2\theta_0=(1+w)/2$. Then $2m_z^2-1=w$ and $3m_z^2-1=(1+3w)/2$, and Eq.~\eqref{eq:char} becomes
\begin{equation}\label{eq:chart}
(1+\alpha^2)s^2+\tfrac12\alpha(1+3w)\,s+\tfrac12w(1+w)=0.
\end{equation}
For $0<h<\tfrac12$ the number $w$ lies between 0 and 1, so $B$ and $C$ are both positive. The tilted states are stable over this whole interval. The term $2hm_y$ in $B$, which stabilises the pinned state, vanishes for them because they are perpendicular to the polarisation.

For $\mathbf m_{S\pm}$ one has $m_y=0$ and $m_z^2=\sin^2\theta_0=(1-w)/2$. This gives
\begin{equation}\label{eq:saddle}
C=-\tfrac12w(1-w)<0,
\end{equation}
so these two equilibria are saddles. This proves (c).

Where the roots of Eq.~\eqref{eq:chart} are complex, they are $s=-\Gamma_t\pm i\Omega_t$, with
\begin{equation}\label{eq:ratest}
\Gamma_t=\frac{\alpha(1+3w)}{4(1+\alpha^2)},\qquad
\Omega_t=\sqrt{\frac{w(1+w)}{2(1+\alpha^2)}-\Gamma_t^2}.
\end{equation}
As $h\to\tfrac12$, $w$ tends to zero and the roots become real. One tends to $-\alpha/[2(1+\alpha^2)]$. The product of the roots then fixes the other as $s=-w/\alpha$ to first order in $w$. At the upper threshold one relaxation rate thus goes to zero, and each tilted state disappears by merging with a saddle.

\paragraph{Step 6: capture at strong drive.}
From Eq.~\eqref{eq:T}, $(\mathbf m\times\mathbf T)_y=m_zT_x-m_xT_z=-m_ym_z^2$. The $y$ component of Eq.~\eqref{eq:explicit} is therefore, at any point of the sphere,
\begin{equation}\label{eq:mydot}
(1+\alpha^2)\,\dot m_y=h(m_x^2+m_z^2)+m_xm_z-\alpha m_ym_z^2.
\end{equation}
The number $h_g$ of Eq.~\eqref{eq:hg} satisfies $h_g(h_g-\alpha)=\tfrac14$, that is, $h_g=\alpha+1/(4h_g)$. With this relation and $m_x^2+m_z^2=1-m_y^2$, completing the square gives
\begin{equation}\label{eq:squares}
(1+\alpha^2)\,\dot m_y=(h-h_g)(1-m_y^2)+h_g\Bigl(m_x+\frac{m_z}{2h_g}\Bigr)^2+\alpha(1-m_y)m_z^2.
\end{equation}
The last two terms are non-negative. A trajectory that starts away from $\pm\mathbf e_y$ cannot reach either equilibrium in finite time, so $1-m_y^2>0$ along it. Dividing by $1-m_y^2$ shows that $\operatorname{artanh}m_y$ grows at a rate of at least $(h-h_g)/(1+\alpha^2)$. Integration gives
\begin{equation}\label{eq:bound}
m_y(\tau)\ge\tanh\Bigl[\operatorname{artanh}m_y(0)+\frac{h-h_g}{1+\alpha^2}\,\tau\Bigr].
\end{equation}
For $h>h_g$ the right side tends to 1, so $\mathbf m\to\mathbf e_y$. This proves (d).

\subsection*{Consequences}

\paragraph{Threshold currents.}
Because $\alpha<1$, the interval $\alpha/2<h<\tfrac12$ is not empty. Below it there are two stable equilibria, inside it three, and above it one. By Eq.~\eqref{eq:hdl} its ends correspond to the current densities
\begin{equation}\label{eq:currents}
J_1=\alpha J_2,\qquad J_2=\frac{e\mu_0M_sH_kd}{\hbar\,\xi},
\end{equation}
and the capture condition of (d) becomes $J>J_g=2h_gJ_2$.

\paragraph{Dependence on history.}
On a closed interval of $h$ in which both roots have negative real parts, an equilibrium moves continuously with $h$ and attracts a neighbourhood whose size is bounded below. The magnet therefore follows it if $h$ is changed in small enough steps, with time to relax after each. Equation~\eqref{eq:chart} holds at $h=0$ as well, with $w=1$. A magnet that starts in the up state and is brought in such steps to a current between $J_1$ and $J_2$ thus remains in $\mathbf m_\uparrow$. A magnet that is first held above $J_g$ and then brought down in such steps to the same current remains at $+\mathbf e_y$. Under this kind of drive $J_1$ is the current needed to hold the pinned state, and $J_2$ is the current needed to remove the perpendicular states.

\paragraph{No preference between up and down.}
Let $R$ be the rotation by $\pi$ about $y$, which maps $(m_x,m_y,m_z)$ to $(-m_x,m_y,-m_z)$. Equation~\eqref{eq:b} gives $\mathbf b(R\mathbf m)=R\,\mathbf b(\mathbf m)$, and a rotation preserves cross products. Hence $R$ maps solutions of Eq.~\eqref{eq:reduced} to solutions, also when $h$ varies in time. It leaves the pinned state fixed and exchanges $\mathbf m_\uparrow$ with $\mathbf m_\downarrow$. For each trajectory that leaves the vicinity of the pinned state and ends in the up state, there is an image that starts equally close and ends in the down state. Pinning the magnet and then lowering the current does not select the stored bit.

\paragraph{Role of the Gilbert form in the lower threshold.}
Written out with $\mathbf m\times[\mathbf m\times(\mathbf m\times\mathbf e_y)]=-\mathbf m\times\mathbf e_y$, Eq.~\eqref{eq:explicit} is
\begin{equation}\label{eq:LL}
\begin{aligned}
(1+\alpha^2)\,\dot{\mathbf m}={}&-m_z\,\mathbf m\times\mathbf e_z-\alpha m_z\,\mathbf m\times(\mathbf m\times\mathbf e_z)\\
&-h\,\mathbf m\times(\mathbf m\times\mathbf e_y)+\alpha h\,\mathbf m\times\mathbf e_y.
\end{aligned}
\end{equation}
Near $+\mathbf e_y$ the four terms have, to first order, the $(x,z)$ components $(-m_z,0)$, $(0,\alpha m_z)$, $(-hm_x,-hm_z)$ and $(-\alpha hm_z,\alpha hm_x)$. Their sum gives
\begin{equation}\label{eq:matrix}
(1+\alpha^2)\begin{pmatrix}\dot m_x\\ \dot m_z\end{pmatrix}
=\begin{pmatrix}-h & -1-\alpha h\\ \alpha h & \alpha-h\end{pmatrix}
\begin{pmatrix}m_x\\ m_z\end{pmatrix}.
\end{equation}
The trace $\alpha-2h$ and the determinant $(1+\alpha^2)h^2$ reproduce Eq.~\eqref{eq:charp}. The trace shows the origin of the factor $\tfrac12$: the damping drives $\mathbf m$ away from the pinned state along one transverse direction, $z$, while the damping-like torque restores it along both.

Deleting the last term of Eq.~\eqref{eq:LL} defines a different model, in which the field-like term is absent from this explicit (Landau--Lifshitz) form. Its matrix is triangular, with eigenvalues $-h$ and $\alpha-h$, so its pinned state is stable for $H_{\rm DL}>\alpha H_k$. The lower limit in Eq.~\eqref{eq:window} therefore rests on premise 4, which sets the field-like term to zero in the Gilbert form.

\subsection*{Numerical illustration: an FePt film on a W channel}

The magnet is a model L1$_0$ FePt film of thickness $d$ = 1 nm, with its $c$ axis along $z$, and it is taken to have the unit cell of the bulk solid. The compiled room-temperature lattice constants of the two-atom tetragonal cell are $a$ = 2.7268 \AA{} and $c$ = 3.7261 \AA{}, the latter listed at 0.1~GPa (Sawada 2023). The cell holds one formula unit in a volume $a^2c$ = 27.7 \AA$^3$. An assumed moment of 3 Bohr magnetons per formula unit, divided by this volume, gives $\mu_0M_s$ = 1.26 T.

The other assumed parameters are the damping $\alpha$ = 0.05, the net anisotropy field $\mu_0H_k$ = 4 T, the factor $g$ = 2 in $\gamma=g\mu_B/\hbar$, and the efficiency $\xi$ = 0.3 of the W channel. The numbers below are those of this model. The time unit of Eq.~\eqref{eq:scales} is $t_0$ = 1.42 ps.

The table lists the thresholds from Eqs.~\eqref{eq:window}, \eqref{eq:hg} and \eqref{eq:currents}, together with an operating point at $J$ = 3 A/$\mu$m$^2$, converted with Eq.~\eqref{eq:hdl}.

\begin{center}
\begin{tabular}{lccc}
\hline
 & $h$ & $\mu_0H_{\rm DL}$ (T) & $J$ (A/$\mu$m$^2$)\\
\hline
Pinned state becomes stable & 0.0250 & 0.100 & 1.02\\
Operating point & 0.0737 & 0.295 & 3.00\\
Tilted states disappear & 0.500 & 2 & 20.3\\
Capture bound $h_g$ & 0.526 & 2.10 & 21.4\\
\hline
\end{tabular}
\end{center}

The window spans a factor $J_2/J_1$ = 20 in current, and the operating point lies inside it. There Eq.~\eqref{eq:theta0} gives a tilt of the up and down states of 4.24 degrees from the normal. By Eq.~\eqref{eq:ratest}, small deviations from them oscillate at the frequency $\Omega_t/(2\pi t_0)$ = 111 GHz and decay with the time constant $t_0/\Gamma_t$ = 28.7 ps. By Eq.~\eqref{eq:ratesp}, small deviations from the pinned state oscillate at the lower frequency $\Omega_p/(2\pi t_0)$ = 6.19 GHz and decay with the time constant $t_0/\Gamma_p$ = 29.2 ps. Both decay rates are positive, so at this current the model film can rest in the up state, in the down state, or in the plane along the spin polarisation.